# How negative capacitance triples a voltage step across a dielectric: a program that tests the result

```python
"""
Result under test: a ferroelectric of differential capacitance C_F = -3 in
series with a dielectric C_D = 2 (equal units) gives, after settling,
    dV_D / dV = C_F / (C_F + C_D) = 3.
V: applied voltage, V_F and V_D: layer voltages, Q: common charge,
R: series resistance, C_S: series capacitance.
Film model: E = a Q + b Q^3 (field E, charge per area Q), thickness t_F.
The program also sizes effects that the ideal law leaves out.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, simpson
from scipy.optimize import brentq, minimize_scalar


def gain(c_f, c_d):
    return c_f / (c_f + c_d)


# ---------- circuit laws solved directly, compared with the formula ----------
def solve_circuit(c_f, c_d, v):
    laws = np.array([[1.0, 1.0], [c_f, -c_d]])
    return np.linalg.solve(laws, np.array([v, 0.0]))


C_F, C_D = -3.0, 2.0
v_f, v_d = solve_circuit(C_F, C_D, 1.0)
assert abs(v_d - 3) < 1e-12 and abs(v_f + 2) < 1e-12
for cf, cd in [(-5.0, 1.0), (-3.0, 2.5), (4.0, 2.0)]:
    assert abs(solve_circuit(cf, cd, 1.0)[1] - gain(cf, cd)) < 1e-12


# ---------- time evolution after a unit step, R = 1 ----------
def evolve(c_f, c_d, t_end):
    def rate(t, y):
        current = 1.0 - y[0] / c_f - y[0] / c_d
        return [current, current**2]          # charge, heat in R
    return solve_ivp(rate, (0, t_end), [0.0, 0.0], rtol=1e-9,
                     atol=1e-11, dense_output=True, method="DOP853")


run = evolve(C_F, C_D, 120.0)
q_end, heat = run.y[:, -1]
c_series = 1 / (1 / C_F + 1 / C_D)
t_cross = brentq(lambda t: run.sol(t)[0] / C_D - 1.0, 0.1, 50.0)
assert abs(q_end / C_D - 3) < 1e-6
assert abs(t_cross - c_series * np.log(1.5)) < 1e-5
w_source = q_end * 1.0
w_diel = q_end**2 / (2 * C_D)
w_ferro = q_end**2 / (2 * C_F)
assert abs(w_source - w_diel - w_ferro - heat) < 1e-5

# too large a dielectric capacitance: the run must leave the equilibrium
bad = evolve(C_F, 4.0, 60.0)
q_equilibrium = 4.0 * solve_circuit(C_F, 4.0, 1.0)[1]
growth = abs((bad.y[0, -1] - q_equilibrium) / q_equilibrium)
assert growth > 100

# ---------- film example, rough hafnia-like parameters (SI inside) ----------
P_r, E_c, t_F = 0.20, 1.0e8, 10e-9
k_diel, k_back = 25.0, 25.0
eps_d, eps_b = k_diel * const.epsilon_0, k_back * const.epsilon_0
a = -1.5 * np.sqrt(3) * E_c / P_r
b = -a / P_r**2
peak = minimize_scalar(lambda q: a * q + b * q**3, bounds=(0, P_r),
                       method="bounded")
assert abs(-peak.fun / E_c - 1) < 1e-6
cf_area = 1 / (a * t_F)
cd_area = -cf_area * 2 / 3
t_D = eps_d / cd_area


def settled_charge(v):
    return brentq(lambda q: t_F * (a * q + b * q**3) + q / cd_area - v,
                  -1.0, 1.0, xtol=1e-15)


def film_gain(v):
    return settled_charge(v) / cd_area / v


assert abs(film_gain(1e-3) - 3) < 1e-4
step = 0.1
vf_step, vd_step = solve_circuit(cf_area, cd_area, step)
q_step = cd_area * vd_step
field_d, field_f = vd_step / t_D, vf_step / t_F
cs_area = 1 / (1 / cf_area + 1 / cd_area)
R_ohm, area = 50.0, 1e-10
tau = R_ohm * cs_area * area
breakdown = 4e8

# ---------- tunnelling through the dielectric (WKB, 300 K) ----------
# Rough estimate: free electron mass in the supply, mass_ratio only in the
# barrier, momentum along the interface ignored in the transmission.
# Conserving that momentum makes the current about five times smaller.
barrier, mass_ratio, temperature = 2.0, 0.2, 300.0
kT = const.k * temperature / const.e
kappa_1 = np.sqrt(2 * mass_ratio * const.m_e * const.e) / const.hbar


def wkb_exponent(energy, v):
    top, low = barrier - energy, barrier - energy - v
    return 4 / 3 * kappa_1 * t_D / v * (top**1.5 - low**1.5)


direct = quad(lambda s: 2 * kappa_1 * t_D * np.sqrt(barrier - vd_step * s),
              0, 1)[0]
assert abs(wkb_exponent(0.0, vd_step) / direct - 1) < 1e-8
energies = np.linspace(-5.0, barrier - vd_step - 1e-9, 20001)
supply = kT * (np.logaddexp(0, -energies / kT)
               - np.logaddexp(0, -(energies + vd_step) / kT))
prefactor = const.e * const.m_e * const.e**2 / (2 * np.pi**2 * const.hbar**3)
j_tunnel = prefactor * simpson(
    supply * np.exp(-wkb_exponent(energies, vd_step)), x=energies)
t_leak = q_step / j_tunnel

# ---------- splitting into domains ----------
alpha = 1 / (1 / a - eps_b)      # stiffness of P without the background


def stray(q, e1, e2, t1, t2):
    """Interface potential per unit charge wave, electrodes grounded."""
    return 1 / (q * (e1 / np.tanh(q * t1) + e2 / np.tanh(q * t2)))


def stray_grid(q, e1, e2, t1, t2, n=300):
    """Same quantity from a finite-volume solution of Poisson's equation."""
    h = np.r_[np.full(n, t1 / n), np.full(n, t2 / n)]
    e = np.r_[np.full(n, e1), np.full(n, e2)]
    link = e / h
    diag = link[:-1] + link[1:] + q**2 * (e[:-1] * h[:-1] + e[1:] * h[1:]) / 2
    matrix = np.diag(diag) - np.diag(link[1:-1], 1) - np.diag(link[1:-1], -1)
    charge = np.zeros(2 * n - 1)
    charge[n - 1] = 1.0
    return np.linalg.solve(matrix, charge)[n - 1]


for q_test in (0.1, 0.7, 2.0):
    args = (q_test, 2.5, 0.9, 3.0, 1.3)
    assert abs(stray_grid(*args) / stray(*args) - 1) < 1e-3

# wall profile tanh(x/xi) must satisfy -P + P^3 = g P'' with g = xi^2/2
# (law cubic in P; the film law above, cubic in Q, gives a somewhat
# narrower wall for the same g)
xi_test, dx = 1.7, 1e-3
x = np.linspace(-4, 4, 41)
wall = np.tanh(x / xi_test)
second = (np.tanh((x + dx) / xi_test) - 2 * wall
          + np.tanh((x - dx) / xi_test)) / dx**2
assert np.max(np.abs(-wall + wall**3 - xi_test**2 / 2 * second)) < 1e-5

# only waves constant through the thickness, so g_min is a lower bound
waves = np.geomspace(1e6, 2e10, 40001)
stray_values = stray(waves, eps_b, eps_d, t_F, t_D)
stiff_uniform = alpha * t_F + stray_values[0]
assert stiff_uniform > 0         # uniform mode alone is stable
needed = (-alpha * t_F - stray_values) / (waves**2 * t_F)
i_crit = int(np.argmax(needed))
g_min = needed[i_crit]
xi_min = np.sqrt(2 * g_min / abs(alpha))
xi_thin = 0.5e-9
g_thin = abs(alpha) * xi_thin**2 / 2
stiff = t_F * (alpha + g_thin * waves**2) + stray_values
i_soft = int(np.argmin(stiff))
assert stiff[i_soft] < 0         # thin walls: uniform state breaks up

# ---------- output ----------
print("IDEAL CIRCUIT, equal units, unit step, R = 1")
print(f"C_F = {C_F:.0f}, C_D = {C_D:.0f}, series C_S = {c_series:.3f}")
print(f"Settled dV_D/dV = {v_d:.4f}, dV_F/dV = {v_f:.4f}")
print(f"Settled charge from time run = {q_end:.4f}")
print(f"Time when V_D passes V = {t_cross:.4f} (units of R*C)")
print(f"Source work = {w_source:.4f}, heat in R = {heat:.4f}")
print(f"Energy: dielectric {w_diel:.4f}, ferroelectric {w_ferro:.4f}")
print(f"C_D = 4: formula value {gain(C_F, 4.0):.3f}, but unstable")
print(f"C_D = 4: distance from equilibrium grows {growth:.1f} times by t=60")
print("FILM EXAMPLE, rough hafnia-like inputs")
print(f"Remanent polarization = {P_r*100:.1f} uC/cm2")
print(f"Ideal coercive field = {E_c/1e8:.2f} MV/cm")
print(f"Ferroelectric thickness = {t_F*1e9:.1f} nm")
print(f"Relative permittivity: dielectric {k_diel:.0f}, background {k_back:.0f}")
print(f"a = {a:.4e} m/F")
print(f"C_F = {cf_area*100:.3f} uF/cm2, C_D = {cd_area*100:.3f} uF/cm2")
print(f"C_S = {cs_area*100:.3f} uF/cm2")
print(f"Dielectric thickness = {t_D*1e9:.3f} nm")
print(f"Step = {step:.2f} V, V_D = {vd_step:.3f} V, V_F = {vf_step:.3f} V")
print(f"Charge = {q_step*100:.3f} uC/cm2")
print(f"Fields: dielectric {field_d/1e8:.3f}, ferro {field_f/1e8:.3f} MV/cm")
print(f"R = {R_ohm:.0f} ohm, area = {area*1e12:.0f} um2, tau = {tau*1e9:.3f} ns")
print("NEGLECTED EFFECTS")
print(f"Gain with cubic term, 0.1 V step = {film_gain(0.1):.3f}")
print(f"Gain with cubic term, 0.5 V step = {film_gain(0.5):.3f}")
print(f"Gain if |C_F| is 10 % smaller = {gain(0.9*C_F, C_D):.3f}")
print(f"Gain if |C_F| is 10 % larger = {gain(1.1*C_F, C_D):.3f}")
print(f"Rough breakdown field (input) = {breakdown/1e8:.1f} MV/cm")
print(f"Dielectric field / breakdown field = {field_d/breakdown:.3f}")
print(f"Tunnel inputs: barrier {barrier:.1f} eV, mass {mass_ratio:.1f} m_e, "
      f"{temperature:.0f} K")
print(f"Tunnel current, parallel momentum ignored = {j_tunnel*1e-4:.2e} A/cm2")
print(f"Time to pass the step charge at that current = {t_leak:.2e} s")
print(f"alpha (background removed) = {alpha:.4e} m/F")
print(f"Stiffness K, uniform mode = {stiff_uniform:.3f} m2/F")
print(f"Lower bound on g for a uniform state = {g_min:.2e} m3/F")
print(f"Wall length xi for that g, law cubic in P = {xi_min*1e9:.2f} nm")
print(f"Period of the critical wave = {2*np.pi/waves[i_crit]*1e9:.1f} nm")
print(f"Rough thin wall xi (input) = {xi_thin*1e9:.2f} nm")
print(f"Lowest K for thin wall = {stiff[i_soft]:.3f} m2/F")
print(f"Period of that softest wave = {2*np.pi/waves[i_soft]*1e9:.1f} nm")
print("PASS")
```

Output:

```
IDEAL CIRCUIT, equal units, unit step, R = 1
C_F = -3, C_D = 2, series C_S = 6.000
Settled dV_D/dV = 3.0000, dV_F/dV = -2.0000
Settled charge from time run = 6.0000
Time when V_D passes V = 2.4328 (units of R*C)
Source work = 6.0000, heat in R = 3.0000
Energy: dielectric 9.0000, ferroelectric -6.0000
C_D = 4: formula value -3.000, but unstable
C_D = 4: distance from equilibrium grows 148.4 times by t=60
FILM EXAMPLE, rough hafnia-like inputs
Remanent polarization = 20.0 uC/cm2
Ideal coercive field = 1.00 MV/cm
Ferroelectric thickness = 10.0 nm
Relative permittivity: dielectric 25, background 25
a = -1.2990e+09 m/F
C_F = -7.698 uF/cm2, C_D = 5.132 uF/cm2
C_S = 15.396 uF/cm2
Dielectric thickness = 4.313 nm
Step = 0.10 V, V_D = 0.300 V, V_F = -0.200 V
Charge = 1.540 uC/cm2
Fields: dielectric 0.696, ferro -0.200 MV/cm
R = 50 ohm, area = 100 um2, tau = 0.770 ns
NEGLECTED EFFECTS
Gain with cubic term, 0.1 V step = 2.966
Gain with cubic term, 0.5 V step = 2.491
Gain if |C_F| is 10 % smaller = 3.857
Gain if |C_F| is 10 % larger = 2.538
Rough breakdown field (input) = 4.0 MV/cm
Dielectric field / breakdown field = 0.174
Tunnel inputs: barrier 2.0 eV, mass 0.2 m_e, 300 K
Tunnel current, parallel momentum ignored = 6.59e-04 A/cm2
Time to pass the step charge at that current = 2.34e-03 s
alpha (background removed) = -1.0089e+09 m/F
Stiffness K, uniform mode = 3.524 m2/F
Lower bound on g for a uniform state = 3.53e-09 m3/F
Wall length xi for that g, law cubic in P = 2.65 nm
Period of the critical wave = 22.6 nm
Rough thin wall xi (input) = 0.50 nm
Lowest K for thin wall = -6.575 m2/F
Period of that softest wave = 6.5 nm
PASS
```
